# Electro-optic energy of an electron-hole pair in a uniform field: test program

```python
# Result under test: the relative motion of an electron-hole pair in a uniform
# field F has the energy scale  theta = (e^2 F^2 hbar^2 / (2 mu))^(1/3),
# about 25 meV for mu = 0.058 m0 and F = 50 kV/cm.
# Symbols: mu reduced mass, length = theta/(e F), x = (photon energy - gap)/theta.
# Absorption is proportional to A(x) = Ai'(-x)^2 + x Ai(-x)^2.
# Energies are in meV and lengths in nm unless a name says otherwise.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, ndtr

mu_ratio = 0.058
field_kv_cm = 50.0
# Rough typical values for GaAs at room temperature
gap_ev, permittivity, temperature = 1.42, 12.9, 300.0
m_electron, m_light = 0.067, 0.08
m_heavy_low, m_heavy_high = 0.35, 0.70
half_width, breakdown_kv_cm = 10.0, 400.0


def kinetic_constant(mass_ratio):
    """hbar^2/(2 mass) in meV nm^2."""
    joule_m2 = const.hbar**2 / (2 * mass_ratio * const.m_e)
    return joule_m2 / const.e * 1e3 * 1e18


def electro_optic(mass_ratio, kv_cm):
    """Electro-optic energy in meV, evaluated in SI units."""
    force = const.e * kv_cm * 1e5
    cube = force**2 * const.hbar**2 / (2 * mass_ratio * const.m_e)
    return cube ** (1 / 3) / const.e * 1e3


kin = kinetic_constant(mu_ratio)
force = field_kv_cm * 1e5 * 1e3 * 1e-9      # meV per nm
theta = electro_optic(mu_ratio, field_kv_cm)
length = theta / force
omega = theta / 4 ** (1 / 3)

# Two-particle kinetic energy acting on a function of the separation only
ze, zh, me, mh, s = sp.symbols("ze zh me mh s", positive=True)
trial = sp.sin(3 * s) * sp.exp(-s**2)
pair = trial.subs(s, ze - zh)
two_body = sp.diff(pair, ze, 2) / me + sp.diff(pair, zh, 2) / mh
one_body = (1 / me + 1 / mh) * sp.diff(trial, s, 2).subs(s, ze - zh)
assert sp.simplify(two_body - one_body) == 0


# Energy scale from diagonalization of a triangular well with a hard wall
def well_levels(mass_ratio, kv_cm, count=3):
    step, points = 0.02, 3500
    z = step * np.arange(1, points + 1)
    k = kinetic_constant(mass_ratio)
    diagonal = 2 * k / step**2 + kv_cm * 0.1 * z
    off = np.full(points - 1, -k / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, count - 1))


levels = well_levels(mu_ratio, field_kv_cm)
theta_numeric = levels / np.abs(ai_zeros(3)[0])
assert np.allclose(theta_numeric, theta, rtol=2e-4)
power_field = np.log2(well_levels(mu_ratio, 2 * field_kv_cm)[0] / levels[0])
power_mass = np.log2(well_levels(2 * mu_ratio, field_kv_cm)[0] / levels[0])
assert abs(power_field - 2 / 3) < 1e-3
assert abs(power_mass + 1 / 3) < 1e-3


def absorption(x):
    ai, aip, _, _ = airy(-np.asarray(x, dtype=float))
    return aip**2 + x * ai**2


def zero_field(x):
    return np.sqrt(np.maximum(x, 0.0)) / np.pi


# Absorption from explicit box states, smoothed by a Gaussian so that the
# discreteness caused by the distant wall disappears
step, left, right = 0.1, 6000, 900
z = step * np.arange(-left, right + 1)
diagonal = 2 * kin / step**2 + force * z
off = np.full(len(z) - 1, -kin / step**2)
box_e, box_v = eigh_tridiagonal(diagonal, off, select="v",
                                select_range=(-150.0, 150.0))
at_zero = box_v[left] ** 2 / step
sigma = 5.0
energies = np.linspace(-20, 80, 21)
u = np.linspace(-6, 6, 2401)
weight = np.exp(-u**2 / 2)
weight /= weight.sum()
box_sum = np.array([np.sum(at_zero * ndtr((e - box_e) / sigma))
                    for e in energies])
from_airy = np.array([np.sum(weight * absorption((e + sigma * u) / theta))
                      for e in energies]) / length
from_root = np.array([np.sum(weight * zero_field((e + sigma * u) / theta))
                      for e in energies]) / length
box_error = np.max(np.abs(box_sum - from_airy)) / from_airy.max()
field_effect = np.max(np.abs(box_sum - from_root)) / from_airy.max()
assert box_error < 3e-3
assert field_effect > 0.02


# Extrema of the field-induced change against the asymptotic law. Here n = 1 is
# the maximum near x = 1.8; the sharp maximum at the gap and the minimum near
# x = 0.5 come before it and are not numbered. Coulomb attraction is left out;
# in a real layer it shifts the extrema and changes their spacings.
def extremum_law(n):
    return (3 * np.pi * n / 4) ** (2 / 3)


def change_slope(x):
    return airy(-x)[0] ** 2 - 1 / (2 * np.pi * np.sqrt(x))


orders = np.arange(1, 6)
true_x = np.array([brentq(change_slope, extremum_law(n - 0.3),
                          extremum_law(n + 0.3)) for n in orders])
law_x = extremum_law(orders)
assert np.all(np.abs(true_x / law_x - 1) < 0.03 / orders**2)
x_far = extremum_law(np.array([6.0, 7.0, 8.0]))
exact_change = absorption(x_far) - zero_field(x_far)
asymptotic = -np.cos(4 / 3 * x_far**1.5) / (4 * np.pi * x_far)
assert np.allclose(exact_change, asymptotic, rtol=0.05)
slope = np.polyfit(orders, (theta * true_x) ** 1.5, 1)[0]
theta_read = (4 * slope / (3 * np.pi)) ** (2 / 3)
field_read = np.sqrt(theta_read**3 / kin) / 0.1
assert abs(field_read / field_kv_cm - 1) < 0.02

# Damping of the oscillations by Lorentzian broadening
grid = np.arange(-15, 60, 0.002)
change = absorption(grid) - zero_field(grid)


def damping(n, gamma_mev):
    """Damping by direct convolution and by the exponential estimate."""
    x0, g = extremum_law(n), gamma_mev / theta
    lorentz = g / np.pi / ((grid - x0) ** 2 + g**2)
    smooth = np.sum(lorentz * change) * 0.002
    bare = absorption(x0) - zero_field(x0)
    return smooth / bare, np.exp(-2 * g * np.sqrt(x0))


damp_test = damping(7, 4.0)
damp_3 = damping(3, half_width)
assert abs(damp_test[0] / damp_test[1] - 1) < 0.05
# third extremum: next-order terms of the large-x expansion are near 10 percent
assert abs(damp_3[0] / damp_3[1] - 1) < 0.20

# Coulomb attraction: exciton scales and zero-field enhancement at x = 1
rydberg_mev = const.value("Rydberg constant times hc in eV") * 1e3
binding = rydberg_mev * mu_ratio / permittivity**2
bohr_nm = const.value("Bohr radius") * 1e9 * permittivity / mu_ratio
ionizing_kv_cm = binding / bohr_nm / 0.1
strength = np.sqrt(binding / theta)
enhancement = 2 * np.pi * strength / (1 - np.exp(-2 * np.pi * strength))
wave = solve_ivp(lambda r, y: [y[1], -(1 + 2 * strength / r) * y[0]],
                 (1e-6, 400.0), [1e-6, 1.0], method="DOP853",
                 rtol=1e-9, atol=1e-11)
q_end = np.sqrt(1 + 2 * strength / 400.0)
amplitude2 = q_end * wave.y[0, -1] ** 2 + wave.y[1, -1] ** 2 / q_end
assert abs(1 / amplitude2 / enhancement - 1) < 2e-3

# Interband tunnelling exponent in the parabolic model
gap_x = gap_ev * 1e3 / theta
tunnel = 4 / 3 * gap_x**1.5
log_density = float(2 * mp.log(mp.airyai(mp.mpf(gap_x))))
assert abs(-log_density / tunnel - 1) < 0.02


def reduced(hole):
    return m_electron * hole / (m_electron + hole)


mu_light = reduced(m_light)
mu_low, mu_high = reduced(m_heavy_low), reduced(m_heavy_high)
thermal = const.k * temperature / const.e * 1e3

print(f"reduced mass: {mu_ratio:.3f} m0")
print(f"field: {field_kv_cm:.1f} kV/cm")
print(f"hbar^2/(2 mu): {kin:.1f} meV nm^2")
print(f"force e F: {force:.3f} meV/nm")
print(f"cube of electro-optic energy: {kin * force**2:.0f} meV^3")
print(f"electro-optic energy hbar theta: {theta:.2f} meV")
print(f"same in joule: {theta * 1e-3 * const.e:.3e} J")
print(f"field length l: {length:.2f} nm")
print(f"other convention hbar Omega: {omega:.2f} meV")
print(f"lowest triangular-well level: {levels[0]:.2f} meV")
print(f"hbar theta from that level: {theta_numeric[0]:.2f} meV")
print(f"numerical power of F: {power_field:.4f}")
print(f"numerical power of mu: {power_mass:.4f}")
print(f"box sum vs Airy, max error / max value: {box_error:.1e}")
print(f"box sum vs zero field, same measure: {field_effect:.3f}")
print(f"gap (rough): {gap_ev:.2f} eV")
for n, xt, xl in zip(orders[:4], true_x, law_x):
    print(f"extremum {n}, no Coulomb attraction: above gap {theta * xt:.1f} meV, "
          f"law {theta * xl:.1f} meV, "
          f"photon {gap_ev + theta * xt / 1e3:.3f} eV")
print(f"field read from five extrema: {field_read:.2f} kV/cm")
print(f"relative permittivity (rough): {permittivity:.1f}")
print(f"exciton binding energy: {binding:.2f} meV")
print(f"exciton Bohr radius: {bohr_nm:.1f} nm")
print(f"exciton ionizing field: {ionizing_kv_cm:.1f} kV/cm")
print(f"Coulomb enhancement at x=1, zero field: {enhancement:.2f}")
print(f"half-width (rough): {half_width:.1f} meV")
print(f"damping at extremum 3, convolution: {damp_3[0]:.3f}")
print(f"damping at extremum 3, estimate: {damp_3[1]:.3f}")
print(f"electron mass (rough): {m_electron:.3f} m0")
print(f"light-hole mass (rough): {m_light:.3f} m0")
print(f"light-hole reduced mass: {mu_light:.4f} m0")
print(f"light-hole hbar theta: "
      f"{electro_optic(mu_light, field_kv_cm):.2f} meV")
print(f"heavy-hole masses (rough): {m_heavy_low:.2f}, {m_heavy_high:.2f} m0")
print(f"their reduced masses: {mu_low:.4f}, {mu_high:.4f} m0")
print(f"their hbar theta: {electro_optic(mu_low, field_kv_cm):.2f}, "
      f"{electro_optic(mu_high, field_kv_cm):.2f} meV")
print(f"extremum 3 energy / gap: {theta * true_x[2] / gap_ev / 1e3:.3f}")
print(f"pair separation at extremum 3: {theta * true_x[2] / force:.1f} nm")
print(f"tunnelling exponent: {tunnel:.0f}")
print(f"breakdown field (rough): {breakdown_kv_cm:.0f} kV/cm")
print(f"field / breakdown field: {field_kv_cm / breakdown_kv_cm:.3f}")
print(f"thermal energy at {temperature:.0f} K: {thermal:.2f} meV")
print("checks complete")
```

Running it gives:

```
reduced mass: 0.058 m0
field: 50.0 kV/cm
hbar^2/(2 mu): 656.9 meV nm^2
force e F: 5.000 meV/nm
cube of electro-optic energy: 16422 meV^3
electro-optic energy hbar theta: 25.42 meV
same in joule: 4.072e-21 J
field length l: 5.08 nm
other convention hbar Omega: 16.01 meV
lowest triangular-well level: 59.43 meV
hbar theta from that level: 25.42 meV
numerical power of F: 0.6667
numerical power of mu: -0.3333
box sum vs Airy, max error / max value: 5.7e-05
box sum vs zero field, same measure: 0.111
gap (rough): 1.42 eV
extremum 1, no Coulomb attraction: above gap 45.6 meV, law 45.0 meV, photon 1.466 eV
extremum 2, no Coulomb attraction: above gap 71.8 meV, law 71.4 meV, photon 1.492 eV
extremum 3, no Coulomb attraction: above gap 93.8 meV, law 93.6 meV, photon 1.514 eV
extremum 4, no Coulomb attraction: above gap 113.6 meV, law 113.4 meV, photon 1.534 eV
field read from five extrema: 49.83 kV/cm
relative permittivity (rough): 12.9
exciton binding energy: 4.74 meV
exciton Bohr radius: 11.8 nm
exciton ionizing field: 4.0 kV/cm
Coulomb enhancement at x=1, zero field: 2.91
half-width (rough): 10.0 meV
damping at extremum 3, convolution: 0.224
damping at extremum 3, estimate: 0.221
electron mass (rough): 0.067 m0
light-hole mass (rough): 0.080 m0
light-hole reduced mass: 0.0365 m0
light-hole hbar theta: 29.67 meV
heavy-hole masses (rough): 0.35, 0.70 m0
their reduced masses: 0.0562, 0.0611 m0
their hbar theta: 25.68, 24.97 meV
extremum 3 energy / gap: 0.066
pair separation at extremum 3: 18.8 nm
tunnelling exponent: 557
breakdown field (rough): 400 kV/cm
field / breakdown field: 0.125
thermal energy at 300 K: 25.85 meV
checks complete
```
